# Compressed exchange and the empty states it was not built from

A hybrid-functional or Hartree–Fock calculation on a large molecule or solid can spend most of its time applying the Fock exchange operator. On a grid or in plane waves, the action of exchange on one orbital requires one Poisson-type convolution for each of the $n$ occupied orbitals. Acting on all $n$ of them costs about $n^2$ convolutions, and an iterative eigensolver asks for this action many times in each self-consistency cycle. The adaptively compressed exchange (ACE) operator removes the repetition. The true exchange is applied once to the current occupied orbitals, the result is packed into an operator of rank $n$, and the eigensolver then works with that operator at the price of two matrix multiplications. At convergence the eigensolver may hold some levels above the highest occupied one as well, and it is natural to read off a gap or an electron affinity from them.

The belief at issue is that these empty levels are as good as the occupied ones. It has real support. The converged occupied orbitals, their energies, the density and the total energy are those of a self-consistent solution of the full Fock operator, exactly and not approximately. The Hamiltonian is Hermitian, its empty states are orthogonal to the correct occupied space, and nothing in the run signals a problem. The belief is nevertheless false. ACE is exact on one subspace and systematically wrong, with a fixed sign, on everything else.

## The operators

Hartree atomic units are used, with results converted to eV. Take one spin channel of a closed-shell system and an orthonormal basis of $N$ functions. The $n$ orthonormal occupied orbitals $\varphi_i$ are the columns of the $N\times n$ matrix $\Phi$, so $\Phi^\dagger\Phi=1$. Define

$$(Kf)(\mathbf r)=\sum_{i=1}^n\varphi_i(\mathbf r)\int v(\mathbf r-\mathbf r')\,\varphi_i^*(\mathbf r')f(\mathbf r')\,d^3r',\qquad V_X=-K ,$$

with $v=1/r$ or the screened kernel $v=\operatorname{erfc}(\omega r)/r$. The one-electron Hamiltonian is $F=H_0-aK$, where $a>0$ is the exchange fraction ($a=1$ for Hartree–Fock, $a=1/4$ for PBE0 and HSE06). $H_0$ holds the kinetic, nuclear, Hartree and any semilocal terms, all evaluated at the density of $\Phi$ and held fixed. For Hermitian matrices, $A\le B$ means $x^\dagger Ax\le x^\dagger Bx$ for all $x$.

The ACE operator is built from $W=V_X\Phi$ and $M=\Phi^\dagger W$. One factorises $-M=LL^\dagger$ (Cholesky), sets $\xi=WL^{-\dagger}$, and takes $V_{\rm ACE}=-\xi\xi^\dagger$. Since $L^{-\dagger}L^{-1}=(LL^\dagger)^{-1}=(-M)^{-1}$, this is $V_{\rm ACE}=WM^{-1}W^\dagger$. With $A=\Phi^\dagger K\Phi$ we have $W=-K\Phi$ and $M=-A$. The two signs from $W$ and $W^\dagger$ cancel and the sign from $M^{-1}$ stays:

$$V_{\rm ACE}=-K\Phi A^{-1}\Phi^\dagger K .$$

The factorisation needs $A$ positive definite, and the whole argument needs $K$ to be so.

## Why $K$ is positive

With $\rho_i=\varphi_i^*f$, the definition gives $\langle f|K|f\rangle=\sum_i\iint\rho_i^*(\mathbf r)\,v(\mathbf r-\mathbf r')\,\rho_i(\mathbf r')\,d^3r\,d^3r'$. Insert $v(\mathbf r)=\int\frac{d^3k}{(2\pi)^3}\tilde v(k)e^{i\mathbf k\cdot\mathbf r}$ and define $\tilde\rho_i(\mathbf k)=\int\rho_ie^{-i\mathbf k\cdot\mathbf r}d^3r$. The $\mathbf r'$ integral gives $\tilde\rho_i$ and the $\mathbf r$ integral gives its complex conjugate:

$$\langle f|K|f\rangle=\sum_i\int\frac{d^3k}{(2\pi)^3}\,\tilde v(k)\,|\tilde\rho_i(\mathbf k)|^2 .$$

For a spherical kernel the angular average of $e^{-i\mathbf k\cdot\mathbf r}$ is $\sin(kr)/(kr)$, so for the screened case $\tilde v(k)=\frac{4\pi}{k}\int_0^\infty\sin(kr)\operatorname{erfc}(\omega r)\,dr$. Integrate by parts, using $\frac{d}{dr}\operatorname{erfc}(\omega r)=-\frac{2\omega}{\sqrt\pi}e^{-\omega^2r^2}$. The boundary term $[-\cos(kr)\operatorname{erfc}(\omega r)/k]_0^\infty$ equals $1/k$, and the remainder is $-\frac{2\omega}{k\sqrt\pi}\int_0^\infty\cos(kr)e^{-\omega^2r^2}dr$. That integral is half of $\int_{-\infty}^{\infty}e^{ikr-\omega^2r^2}dr$, which on completing the square in the exponent is $\frac{\sqrt\pi}{\omega}e^{-k^2/4\omega^2}$. The remainder is therefore $-e^{-k^2/4\omega^2}/k$, and

$$\tilde v(k)=\frac{4\pi}{k^2}\left(1-e^{-k^2/4\omega^2}\right)>0 .$$

As $\omega\to0$ the kernel becomes $1/r$ and the transform becomes $4\pi/k^2$, also positive. For $\omega=0.11$ bohr$^{-1}$, direct quadrature and the formula agree at 253.044264, 117.879560 and 3.141593 a.u. for $k=0.05$, $0.3$ and $2.0$ bohr$^{-1}$. The last value is $4\pi/k^2=\pi$, because the exponential has died.

So $\langle f|K|f\rangle\ge0$: it is a sum of electrostatic self-energies of the overlap charges $\rho_i$. It vanishes only if every $\tilde\rho_i$, and hence every $\rho_i$, vanishes, which means $|f|^2\sum_i|\varphi_i|^2=0$ almost everywhere. If the density is zero at most on a set of measure zero, as in any molecule, then $f=0$. The argument applies to every $f$ in the span of a finite basis, so the matrix $K$ is positive definite. So is $A$, because $c^\dagger Ac=(\Phi c)^\dagger K(\Phi c)$ and $\Phi c\neq0$ for $c\ne0$.

## What is exact

Multiplying by $\Phi$ gives $V_{\rm ACE}\Phi=-K\Phi A^{-1}A=-K\Phi=V_X\Phi$. Define the difference

$$D=V_{\rm ACE}-V_X=K-K\Phi A^{-1}\Phi^\dagger K ,$$

so that $D\Phi=0$, and the ACE Hamiltonian is $H_0+aV_{\rm ACE}=F+aD$. Then $(F+aD)\Phi=F\Phi$, and the self-consistency condition $F\Phi=\Phi\Lambda$ holds for one operator exactly when it holds for the other. The exchange energy depends on $\operatorname{tr}\Phi^\dagger V\Phi$ alone and is the same for both. Replacing $\Phi$ by $\Phi U$ with $U$ invertible turns $A^{-1}$ into $U^{-1}A^{-1}U^{-\dagger}$, and the factors of $U$ cancel, so only the occupied space matters. All of this is true, and it is the whole basis of the belief. None of it mentions a vector outside the span of $\Phi$.

## The sign of the difference

Take any $f$, let $b=\Phi^\dagger Kf$, and consider $q(c)=(f-\Phi c)^\dagger K(f-\Phi c)$ for $c\in\mathbb C^n$. Multiplying out,

$$q(c)=f^\dagger Kf-c^\dagger b-b^\dagger c+c^\dagger Ac .$$

The product $(c-A^{-1}b)^\dagger A(c-A^{-1}b)$ expands to $c^\dagger Ac-c^\dagger b-b^\dagger c+b^\dagger A^{-1}b$, so

$$q(c)=\left[f^\dagger Kf-b^\dagger A^{-1}b\right]+(c-A^{-1}b)^\dagger A\,(c-A^{-1}b).$$

The bracket is $f^\dagger Df$. The last term is non-negative and is zero at $c=A^{-1}b$. Hence

$$\langle f|D|f\rangle=\min_c\,\langle f-\Phi c|K|f-\Phi c\rangle .$$

The error of ACE on a state is the squared distance from that state to the occupied space, measured in the norm that $K$ defines. Three facts follow. $D\ge0$, because $q\ge0$. $\langle f|D|f\rangle=0$ only if $f=\Phi c$ for some $c$, because $K$ is definite, so the null space of $D$ is exactly the occupied space. And $D\le K$, because the minimum cannot exceed $q(0)$; this is the statement $V_{\rm ACE}\le0$. ACE exchange is never repulsive, and never more attractive than the Fock exchange.

The same thing can be written $D=K^{1/2}(1-P)K^{1/2}$ with $P=K^{1/2}\Phi A^{-1}\Phi^\dagger K^{1/2}$. This $P$ is Hermitian and $P^2=K^{1/2}\Phi A^{-1}AA^{-1}\Phi^\dagger K^{1/2}=P$, so it is an orthogonal projector of rank $n$. Of the $N$ directions of $K^{1/2}$, ACE keeps $n$ and discards the rest.

Choose a basis made of the occupied orbitals (o) and an orthonormal complement (v). Then $A=K_{oo}$. The oo, ov and vo blocks of $D$ vanish because $D\Phi=0$ and $D$ is Hermitian, and

$$D_{vv}=K_{vv}-K_{vo}K_{oo}^{-1}K_{ov}.$$

ACE replaces the exchange among empty states, $K_{vv}$, by the part that passes through the occupied orbitals. A lower bound on $D_{vv}$ comes from the inverse $G=K^{-1}$. The v columns of $KG=1$ read $K_{oo}G_{ov}+K_{ov}G_{vv}=0$ and $K_{vo}G_{ov}+K_{vv}G_{vv}=1$. The first gives $G_{ov}=-K_{oo}^{-1}K_{ov}G_{vv}$, and putting this in the second gives $D_{vv}G_{vv}=1$. The largest eigenvalue of the block $G_{vv}$ is a maximum of $x^\dagger Gx$ over a restricted set of unit vectors and cannot exceed the largest eigenvalue of $G$. Inverting, $\lambda_{\min}(D_{vv})\ge\lambda_{\min}(K)>0$.

## From the operator to the levels

One lemma is needed: if $X\le Y$ are Hermitian $m\times m$ matrices with eigenvalues in ascending order, then $\lambda_k(X)\le\lambda_k(Y)$ for every $k$. The eigenvectors $1,\dots,k$ of $Y$ span a space of dimension $k$, and the eigenvectors $k,\dots,m$ of $X$ span one of dimension $m-k+1$. The dimensions add to $m+1$, so the two spaces share a unit vector $x$. Expanding $x$ in each eigenbasis gives $x^\dagger Xx\ge\lambda_k(X)$ and $x^\dagger Yx\le\lambda_k(Y)$, and $\lambda_k(X)\le x^\dagger Xx\le x^\dagger Yx\le\lambda_k(Y)$ follows.

At self-consistency $F_{vo}=0$, so $F+aD$ splits into $F_{oo}$, untouched, and $F_{vv}+aD_{vv}$. Let $\varepsilon_k$ be the ordered eigenvalues of $F_{vv}$ and $\varepsilon_k+\Delta\varepsilon_k$ those of $F_{vv}+aD_{vv}$. From $F_{vv}+a\lambda_{\min}\le F_{vv}+aD_{vv}\le F_{vv}+a\lambda_{\max}$, with $\lambda$ the eigenvalues of $D_{vv}$, the lemma gives

$$0<a\lambda_{\min}(D_{vv})\le\Delta\varepsilon_k\le a\lambda_{\max}(D_{vv}).$$

From $D\le K$ follows $F_{vv}+aD_{vv}\le F_{vv}+aK_{vv}=(H_0)_{vv}$, so each ACE level lies at or below the corresponding level of $H_0$ restricted to the empty space. Taking traces gives $\sum_k\Delta\varepsilon_k=a\operatorname{tr}D$. For the lowest empty state $\psi$ of $F$, using $\psi$ as a trial vector gives $\Delta\varepsilon_1\le a\langle\psi|D|\psi\rangle$.

Every empty level moves up and no occupied level moves. The gap is overestimated, and an occupied set that is lowest under $F$ stays lowest under ACE, which is why the fault leaves the self-consistent solution intact and goes unseen. The converse does not hold: a set that is lowest under ACE need not be lowest under $F$. This result needs three qualifications. It is relative to the Fock operator that ACE replaces, not to experiment. It refers to ordered eigenvalues, so a state followed by its character may change its place in the list. And the strict lower bound belongs to a finite basis: as functions are added that are very diffuse or oscillate rapidly, their overlap charges have small self-energy, $\lambda_{\min}$ tends to zero, and the shifts of such states become small. Since $\langle f|D|f\rangle\le\langle f|K|f\rangle$, a large first-order error needs an empty state that overlaps the occupied orbitals strongly, that is a compact one, whether valence-like or core-like. When the lowest empty state is diffuse, the bound $\Delta\varepsilon_1\le a\langle\psi|D|\psi\rangle$ keeps the gap error small.

The sign rests on $a>0$ and $\tilde v\ge0$. If $\tilde v$ is only non-negative, $D\ge0$ survives provided $A$ is invertible. For an isolated molecule the inequality stays strict on the empty space if the zeros of $\tilde v$ have measure zero, as for the Coulomb kernel cut off at a radius $R$, with $\tilde v=\frac{4\pi}{k^2}(1-\cos kR)$. With the discrete wave vectors of a periodic cell it need no longer be strict if some of them fall on zeros of $\tilde v$, or if the $\mathbf k=0$ term is set to zero. A kernel whose transform is negative somewhere voids the proof. Away from self-consistency the lemma still puts all $N$ ordered eigenvalues of $F+aD$ at or above those of $F$, but the lowest $n$ are then in general no longer equal.

## What symmetry forbids

$K$ has the kernel $\gamma(\mathbf r,\mathbf r')v(\mathbf r-\mathbf r')$ with $\gamma=\sum_i\varphi_i(\mathbf r)\varphi_i^*(\mathbf r')$. If no degenerate shell is partly filled, as in NO$^+$, a symmetry operation mixes the occupied orbitals unitarily among themselves, so $\gamma$ is invariant; $v$ is invariant too, and $K$ commutes with the operation. An operator that commutes with a symmetry has no matrix element between states with different eigenvalues of it. So $K$, $F$ and $D$ are block diagonal, and the bounds above hold in each block separately.

If a block holds no occupied orbital, then $b=\Phi^\dagger Kf=0$ for every $f$ in it, so $V_{\rm ACE}f=0$ and all exchange is lost. The true exchange does not vanish there: $\langle f|K|f\rangle$ sums over all occupied orbitals whatever their symmetry, and the overlap charges $\varphi_i^*f$ cannot all vanish identically. If the block holds a single occupied orbital $i$, then $b$ has one nonzero component and the exchange kept is $|K_{\psi i}|^2/K_{ii}$.

## A number: the empty levels of NO$^+$

The chosen system is closed-shell NO$^+$ along $z$ at 1.15 Å, roughly the bond length of NO, in the cc-pVDZ basis made orthonormal by Löwdin's method. Here $N=28$, $n=7$ (five $\sigma$, one $\pi_x$, one $\pi_y$), and 21 states are empty. The reflections $x\to-x$ and $y\to-y$ separate $\pi_x$, $\pi_y$ and $\delta_{xy}$, and the quarter turn about $z$ separates $\sigma$ from $\delta_{x^2-y^2}$. In Hartree–Fock, adding an electron to an empty orbital with all orbitals frozen changes the energy by that orbital's eigenvalue, so $-\varepsilon_{\pi^*}$ estimates the ionisation energy of NO, which is roughly 9 eV.

The occupied side behaves as the belief expects. In Hartree–Fock $\operatorname{tr}\Phi^\dagger V\Phi=-14.20688306$ Ha and the highest occupied level is $-29.93062$ eV, with either operator. The lowest empty levels, in eV, are these ("none" means $(H_0)_{vv}$, and $\sigma^*$ is a label for the lowest empty $\sigma$ level, which is only partly valence-like in this basis):

| HF | Fock | ACE | none | shift |
|---|---|---|---|---|
| $\pi^*$ | $-8.9181$ | $0.2127$ | $0.4851$ | $9.1308$ |
| $\sigma^*$ | $4.1869$ | $8.2092$ | $8.7187$ | $4.0224$ |
| $\delta$ | $40.5539$ | $44.9745$ | $44.9745$ | $4.4206$ |

The gap goes from $-8.9181+29.9306=21.0125$ eV to $0.2127+29.9306=30.1433$ eV. The $\delta$ level sits on its upper bound, as symmetry demands. The $\pi^*$ level nearly does, and the single-partner formula shows why. The exchange of $\pi^*$ is $K_{\psi\psi}=10.2659$ eV, its coupling to the occupied $\pi$ orbital is $2.6835$ eV, and $K_{ii}=23.9268$ eV. The part kept is $2.6835^2/23.9268=0.3010$ eV, or 2.93% of the whole. The remainder, $10.2659-0.3010$, is $\langle\psi|D|\psi\rangle=9.9650$ eV to within the last digit. The level rises by less, $9.9650-0.8342=9.1308$ eV, because the orbital relaxes in the wrong Hamiltonian. Its shape is therefore wrong as well as its energy.

All 21 ordered shifts lie between 3.4871 and 9.1308 eV, inside the bounds 0.5756 and 12.9685 eV. Their mean is $116.091/21=5.5281$ eV, as the trace rule requires. The lower bound is just above $\lambda_{\min}(K)=0.5750$ eV. In this basis the largest shift of all is that of the lowest level. The count of negative empty levels drops from 2 to 0, but that count belongs to this compact basis. A distant electron sees a net positive charge with or without exchange, so diffuse functions would supply weakly bound Rydberg-like levels under ACE as well. One of these would then be the lowest ACE level, and the gap error would be smaller than the 9.13 eV found here. What is lost is the valence level bound by 8.9 eV.

For PBE0 the $\pi^*$ level moves from $-14.1093$ to $-11.3955$ eV and the gap from 11.0660 to 13.7798 eV. The $\sigma^*$ level crosses zero, from $-1.0716$ to $0.7030$ eV. For HSE06 the gap goes from 10.2345 to 12.9306 eV. Two features of these results are not what a first guess gives.

First, the PBE0 shifts of the lowest $\pi^*$ and $\sigma^*$ levels exceed a quarter of the Hartree–Fock ones: 2.7138 eV against $9.1308/4=2.28$ eV for $\pi^*$, and 1.7747 against $4.0224/4=1.01$ eV for $\sigma^*$. The first-order shift scales as $a$, but the relaxation that offsets it starts at order $a^2$ and so cancels a smaller share when $a=1/4$. The orbitals also differ between the methods, which must contribute, since even $9.9650/4=2.49$ eV falls short of 2.7138 eV. The calculation does not separate the two causes. The excess is not universal: the smallest ordered PBE0 shift, 0.7313 eV, is below a quarter of the smallest Hartree–Fock one, $3.4871/4=0.87$ eV.

Second, screening hardly helps: the $\pi^*$ shift is 2.6962 eV in HSE06 against 2.7138 eV in PBE0. The part removed by screening is $\operatorname{erf}(\omega r)/r$, which over a small molecule is close to the constant $c=2\omega/\sqrt\pi$. A constant kernel gives $(Kf)=c\sum_i\varphi_i\langle\varphi_i|f\rangle$, that is $c\,\Phi\Phi^\dagger$, which changes $K_{oo}$ and leaves $K_{ov}$ and $K_{vv}$ alone. In $D_{vv}=K_{vv}-K_{vo}K_{oo}^{-1}K_{ov}$ only the kept term is then affected: lowering $K_{oo}$ by $c$ enlarges it slightly, and since for $\pi^*$ it is only a few per cent of the exchange, this lowers the shift only slightly. The variation of $\operatorname{erf}(\omega r)/r$ over the molecule also changes $K_{vv}$ and $K_{ov}$ a little, and the orbitals of the two functionals differ, so the constant alone does not account for the whole of the small drop. For the occupied block the traces, each taken with its own orbitals, are consistent with the constant: they differ by $14.2180-13.3577=0.860$ Ha, and $7\times2\times0.11/\sqrt\pi=0.869$ Ha. In a molecule small compared with $1/\omega$, screening takes away mainly the exchange that ACE had right; the argument says nothing about larger systems.

## Enlarging the construction

Keep $K$ as it is, built from the occupied orbitals, and add a unit empty vector $\chi$ to the columns used for $W$ and $M$. The completing of the square goes through for the larger set, so $\langle f|D'|f\rangle$ is the minimum of $\langle f-t\chi-\Phi c|K|f-t\chi-\Phi c\rangle$ over $c$ and $t$. Minimising over $c$ first gives $\langle f-t\chi|D|f-t\chi\rangle$, and completing the square in $t$ gives

$$D'=D-\frac{D\chi\chi^\dagger D}{\chi^\dagger D\chi},\qquad 0\le D'\le D,\qquad D'\chi=0 .$$

If $\chi$ is an eigenvector of $F$, it is an eigenvector of $F+aD'$ with the exact eigenvalue. States of another symmetry have $\chi^\dagger Df=0$ and gain nothing. With the exact $\pi^*$ pair added, the $\pi^*$ level returns to $-8.9181$ eV and $\sigma^*$ stays at 8.2092 eV. The second empty $\pi$ level improves from 17.9246 to 16.8855 eV, still well above its Fock value of 14.4375 eV. The trace falls by $116.091-92.261=23.830$ eV, or 11.915 eV per added state. This exceeds 9.9650 eV, as it should, because the drop is $\chi^\dagger D^2\chi/\chi^\dagger D\chi$, and $\chi^\dagger D^2\chi\ge(\chi^\dagger D\chi)^2$ by the Cauchy–Schwarz inequality. When all $N$ states are included, $D'=0$ and nothing has been compressed.

The exact empty state is not known beforehand. Suppose $\chi=\cos\theta\,\psi+\sin\theta\,\eta$, with $\psi$ the lowest empty state of its block and $\eta$ a unit empty vector orthogonal to it. Then $\psi=(\chi-\sin\theta\,\eta)/\cos\theta$, and $D'\chi=0$ gives $D'\psi=-\tan\theta\,D'\eta$ and $\langle\psi|D'|\psi\rangle=\tan^2\theta\,\langle\eta|D'|\eta\rangle$. The level error lies between zero and $a$ times this. With $\eta$ the second empty $\pi_x$ state, the errors are $2.2505\times10^{-6}$ and $9.0063\times10^{-6}$ eV at $\theta=10^{-3}$ and $2\times10^{-3}$, a ratio of 4.0019. They lie under the bounds $2.5050\times10^{-6}$ and $1.0025\times10^{-5}$ eV.

The added states can be iterated like occupied ones: diagonalise, apply the true $K$ to the new states, rebuild. Near the solution this converges. Write the new eigenvector as $\psi+\delta$ with $\delta\perp\psi$, and project $(F+aD'-\varepsilon')(\psi+\delta)=0$ on the empty states of the block orthogonal to $\psi$. On that space let $\Gamma$ be the restriction of $F-\varepsilon$, positive if $\psi$ is not degenerate within the block, and let $B$ be the restriction of $aD'$. The term $(F-\varepsilon')\psi$ projects to zero, and $\varepsilon'-\varepsilon$ is of order $\theta^2$. To first order, then, $(\Gamma+B)\delta=B\,\theta\eta$. The old error $\theta\eta$ is mapped by $(\Gamma+B)^{-1}B$. Its eigenvalues satisfy $Bx=\mu(\Gamma+B)x$, so $\mu=x^\dagger Bx/(x^\dagger\Gamma x+x^\dagger Bx)<1$. The orbital error shrinks geometrically and the level error shrinks as its square. The rate is slow when $B$ is large compared with $\Gamma$ for some state of the block. A close excluded level need not slow it, because a diffuse one has a small $B$ as well. Starting from the ACE's own $\pi^*$ pair, the errors are $9.131$, $8.417\times10^{-2}$, $5.891\times10^{-4}$ and $4.125\times10^{-6}$ eV, so the last two steps each gain a factor of about 143. The error is $2.825\times10^{-10}$ eV at the fifth rebuild, a factor of about 121 per step since the third. The factor 143 is therefore not the asymptotic rate, which is $1/\mu_{\max}^2$. The largest $\mu$ is the maximum of the quotient above, so it is at least its value at $x=\eta$. There $\eta^\dagger B\eta\approx2.5050\times10^{-6}/10^{-6}=2.505$ eV and $\eta^\dagger\Gamma\eta=14.4375+8.9181=23.356$ eV, which gives $\mu_{\max}\ge2.505/25.861=0.097$ and an asymptotic gain of at most about 107 per step. The value $-1.8\times10^{-14}$ eV at the tenth rebuild is rounding error. A single rebuild leaves an error of 0.08 eV in the $\pi^*$ level, and the empty levels not put in remain too high, even where they improve.

The numerical check below builds $K$ from explicit two-electron integrals and confirms that it is the exchange inside each converged Hamiltonian. It forms $V_{\rm ACE}$ by the Cholesky definition and compares $D$ with the $K^{1/2}$ projector form, with a numerical minimisation of $q(c)$ for a random vector, and with the inverse-block identity. The kernel transform is tested by quadrature. The eigenvalue bounds, the trace rule, the symmetry results, the inequality $0\le D'\le D$, the $\theta^2$ law and the convergence of the rebuilding are tested by direct diagonalisation.

## Numerical output

Only the program's output is given here, without the listing.

```
1 hartree = 27.211386 eV; R(N-O) = 1.15 Angstrom; omega = 0.11 1/bohr
kernel FT k=0.05 1/bohr: quadrature 253.044264, formula 253.044264 a.u.
kernel FT k=0.3 1/bohr: quadrature 117.879560, formula 117.879560 a.u.
kernel FT k=2.0 1/bohr: quadrature 3.141593, formula 3.141593 a.u.
basis N = 28, occupied n = 7, empty = 21
--- HF, a = 1.0: E_tot = -128.887349 Ha; levels in eV
tr Phi'V Phi: Fock -14.20688306, ACE -14.20688306 Ha; min eig K 0.5750 eV
HOMO: Fock -29.93062, ACE -29.93062 eV
lowest empty pi: Fock -8.9181, ACE 0.2127, no-exch 0.4851, shift 9.1308 eV
lowest empty sigma: Fock 4.1869, ACE 8.2092, no-exch 8.7187, shift 4.0224 eV
lowest empty delta: Fock 40.5539, ACE 44.9745, no-exch 44.9745, shift 4.4206 eV
gap: Fock 21.0125, ACE 30.1433 eV
a*eig(D_vv): min 0.5756, max 12.9685; a*trD 116.091 eV
ordered shifts: min 3.4871, max 9.1308, mean 5.5281 eV
bound empty levels (<0): Fock 2, ACE 0
--- PBE0, a = 0.25: E_tot = -129.393973 Ha; levels in eV
tr Phi'V Phi: Fock -14.21799569, ACE -14.21799569 Ha; min eig K 0.5585 eV
HOMO: Fock -25.17531, ACE -25.17531 eV
lowest empty pi: Fock -14.1093, ACE -11.3955, no-exch -11.3294, shift 2.7138 eV
lowest empty sigma: Fock -1.0716, ACE 0.7030, no-exch 0.8484, shift 1.7747 eV
lowest empty delta: Fock 33.2118, ACE 34.3627, no-exch 34.3627, shift 1.1509 eV
gap: Fock 11.0660, ACE 13.7798 eV
a*eig(D_vv): min 0.1398, max 3.2893; a*trD 29.258 eV
ordered shifts: min 0.7313, max 2.7138, mean 1.3932 eV
bound empty levels (<0): Fock 3, ACE 2
--- HSE06, a = 0.25: E_tot = -129.405508 Ha; levels in eV
tr Phi'V Phi: Fock -13.35769170, ACE -13.35769170 Ha; min eig K 0.5491 eV
HOMO: Fock -24.75546, ACE -24.75546 eV
lowest empty pi: Fock -14.5210, ACE -11.8248, no-exch -11.7484, shift 2.6962 eV
lowest empty sigma: Fock -1.4756, ACE 0.2879, no-exch 0.4425, shift 1.7634 eV
lowest empty delta: Fock 32.8536, ACE 34.0018, no-exch 34.0018, shift 1.1482 eV
gap: Fock 10.2345, ACE 12.9306 eV
a*eig(D_vv): min 0.1374, max 3.2786; a*trD 28.941 eV
ordered shifts: min 0.7020, max 2.6962, mean 1.3781 eV
bound empty levels (<0): Fock 3, ACE 2
--- HF: anatomy of the pi* shift (eV)
K_aa 10.2659, |K_ai| 2.6835, K_ii 23.9268 eV
kept 0.3010 eV = 2.932 % of K_aa
D_aa 9.9650, true shift 9.1308, relaxation -0.8342 eV
--- HF: exact pi* pair added to the construction
pi*: -8.9181; sigma*: 8.2092 eV
second empty pi: Fock 14.4375, ACE(n) 17.9246, ACE(n+2) 16.8855 eV
trD: n 116.091, n+2 92.261 eV
theta 1e-03 rad: pi* error 2.2505e-06, bound 2.5050e-06 eV
theta 2e-03 rad: pi* error 9.0063e-06, bound 1.0025e-05 eV
error ratio on doubling theta: 4.0019
outer iteration 0: pi* error 9.131e+00 eV
outer iteration 1: pi* error 8.417e-02 eV
outer iteration 2: pi* error 5.891e-04 eV
outer iteration 3: pi* error 4.125e-06 eV
outer iteration 5: pi* error 2.825e-10 eV
outer iteration 10: pi* error -1.813e-14 eV
ALL CHECKS PASSED
```
